# Ballistic Debye phonons between black walls: flux and interior temperature

## Problem

A crystalline film of thickness $L$ separates two wide, parallel contacts held at temperatures $T_1>T_2$. Phonons cross the film without being scattered. Each branch $j$ (one longitudinal, two transverse) is an isotropic Debye branch, $\omega=v_jk$, up to a cutoff wave number $k_D$. The contacts are black walls: each absorbs every phonon that reaches it and sends phonons into the film, in all inward directions, with the Bose–Einstein occupation of its own temperature,

$$n(\omega,T)=\frac{1}{e^{\hbar\omega/k_BT}-1}.$$

Both temperatures are far below the cutoff temperatures $\theta_j=\hbar v_jk_D/k_B$.

(a) Find the steady heat flux $q$ from wall 1 to wall 2.

(b) The equivalent temperature $T_{eq}$ at a point is the temperature of an equilibrium phonon gas with the same energy per volume. Find it as a function of depth.

(c) Evaluate both for a single-crystal AlN film in cryogenic electronics, with $L=500$ nm, $T_1=10$ K, $T_2=4$ K and rough sound speeds of 11000 m/s (longitudinal) and 6000 m/s (transverse).

## First estimate by scaling

A typical thermal phonon has energy $k_BT$ and therefore wave number $k_T=k_BT/\hbar v$. The only length it brings along is $1/k_T$, so the number of such phonons per volume scales as $k_T^3$. They travel at speed $v$, and one branch carries

$$q\sim k_BT\left(\frac{k_BT}{\hbar v}\right)^3v=\frac{k_B^4T^4}{\hbar^3v^2}.$$

The thickness does not appear, because nothing in the film impedes the phonons. The numerical factor is unknown and is set to one for now.

For the example, the sum over branches is

$$\sum_j\frac1{v_j^2}=\frac1{11000^2}+\frac2{6000^2}=6.38\times10^{-8}\ \mathrm{s^2/m^2}.$$

With $k_B^4/\hbar^3=3.10\times10^{10}$ in SI units, the hot wall would emit about $2\times10^3$ W/cm². The cold wall emits less by the factor $(4/10)^4=0.026$ and can be dropped.

In the interior, about half of the possible directions are filled by the hot wall and the other half are nearly empty. The energy density is then half that of equilibrium at $T_1$, and since it scales as $T^4$,

$$T_{eq}\approx\frac{T_1}{2^{1/4}}=0.841\,T_1=8.4\ \mathrm K.$$

## Exact solution of the model

**Occupation inside the film.** Let $z$ point from wall 1 to wall 2. Without scattering, the occupation stays constant along a ray. The film is wide, so every ray with $v_z>0$ started at wall 1 and every ray with $v_z<0$ at wall 2. At every depth, therefore, the first group has occupation $n(\omega,T_1)$ and the second $n(\omega,T_2)$.

**One-way flux.** In a large periodic box of volume $V$, the allowed wave vectors of a branch have density $V/(2\pi)^3$. A phonon at angle $\theta$ to the $z$ axis carries energy $\hbar\omega$ with velocity component $v_j\cos\theta$. The stream from a wall at temperature $T$ is

$$q_j^+(T)=\frac{v_j}{(2\pi)^3}\int_0^{k_D}\!k^2\,\hbar\omega\,n\,dk\int_0^{2\pi}\!d\varphi\int_0^{\pi/2}\!\cos\theta\sin\theta\,d\theta .$$

The angular integrals give $2\pi\cdot\frac12=\pi$, so

$$q_j^+(T)=\frac{v_j}{8\pi^2}\int_0^{k_D}k^2\,\hbar\omega\,n\,dk .$$

The equilibrium energy density has no factor $v_j\cos\theta$ and covers all directions, with solid angle $4\pi$:

$$u_j(T)=\frac{4\pi}{(2\pi)^3}\int_0^{k_D}k^2\,\hbar\omega\,n\,dk=\frac{1}{2\pi^2}\int_0^{k_D}k^2\,\hbar\omega\,n\,dk .$$

Dividing one by the other,

$$q_j^+(T)=\tfrac14v_ju_j(T).$$

One factor $\frac12$ arises because half of the phonons move forward, the other because the mean of $\cos\theta$ over a hemisphere is $\frac12$.

**Frequency integral.** Put $x=\hbar v_jk/k_BT$, so that $k=xk_BT/\hbar v_j$ and $\hbar\omega=xk_BT$. Three powers of $k_BT/\hbar v_j$ come from $k^2dk$ and one more $k_BT$ from the energy:

$$u_j(T)=\frac{(k_BT)^4}{2\pi^2\hbar^3v_j^3}\int_0^{\theta_j/T}\frac{x^3}{e^x-1}\,dx .$$

For $T\ll\theta_j$ the integrand is exponentially small at the upper limit, which may be moved to infinity. This is where the low-temperature condition enters. Expanding $1/(e^x-1)=\sum_{m\ge1}e^{-mx}$ and using $\int_0^\infty x^3e^{-mx}dx=6/m^4$,

$$\int_0^\infty\frac{x^3}{e^x-1}\,dx=6\sum_{m=1}^\infty\frac1{m^4}.$$

The sum follows from the Fourier series of $x^2$ on $(-\pi,\pi)$. Its mean is $\pi^2/3$, and two integrations by parts give the cosine coefficients $4(-1)^m/m^2$. Equating the mean square of the function to that of its series (Parseval's theorem),

$$\frac{\pi^4}{5}=\frac{\pi^4}{9}+\frac12\sum_{m=1}^\infty\frac{16}{m^4}
\quad\Rightarrow\quad\sum_{m=1}^\infty\frac1{m^4}=\frac18\cdot\frac{4\pi^4}{45}=\frac{\pi^4}{90}.$$

The integral is $\pi^4/15$, and

$$u_j(T)=\frac{\pi^2k_B^4T^4}{30\,\hbar^3v_j^3},\qquad q_j^+(T)=\frac{\pi^2k_B^4T^4}{120\,\hbar^3v_j^2}.$$

**Answer to (a).** The net flux is the stream from wall 1 minus the stream from wall 2, summed over branches:

$$\boxed{q=\sigma\,(T_1^4-T_2^4),\qquad \sigma=\frac{\pi^2k_B^4}{120\,\hbar^3}\sum_j\frac1{v_j^2}}$$

**Answer to (b).** At any depth, half of the directions are filled as in equilibrium at $T_1$ and half as in equilibrium at $T_2$. The energy density is $\frac12\sum_j[u_j(T_1)+u_j(T_2)]$. Setting this equal to $\sum_ju_j(T_{eq})$ gives

$$\frac{\pi^2k_B^4}{30\hbar^3}\sum_j\frac1{v_j^3}\;T_{eq}^4=\frac{\pi^2k_B^4}{30\hbar^3}\sum_j\frac1{v_j^3}\;\frac{T_1^4+T_2^4}{2}.$$

The common factor cancels, even though the branches have different speeds:

$$\boxed{T_{eq}^4=\tfrac12\,(T_1^4+T_2^4)\quad\text{at every depth}}$$

The interior is not in equilibrium, since forward and backward phonons have different temperatures. $T_{eq}$ records their energy density and nothing more.

**Small temperature difference.** Let $T_{1,2}=T\pm\delta/2$. Then $T_1^4-T_2^4=4T^3\delta+T\delta^3$, so for $\delta\ll T$ the flux is $q\approx4\sigma T^3\delta$: a conductance per area, independent of $L$. In the same limit $T_{eq}\approx T+3\delta^2/8T$, which is the plain mean to first order in $\delta$.

**High temperature.** If $T\gg\theta_j$, then $x$ is small over the whole range, $x^3/(e^x-1)\approx x^2$, and the integral becomes $\theta_j^3/3T^3$. This gives $u_j\approx k_BT\,k_D^3/6\pi^2$, an energy $k_BT$ per mode. The relations $q=\frac14\sum_jv_j[u_j(T_1)-u_j(T_2)]$ and $u=\frac12[u(T_1)+u(T_2)]$ still hold, but they now make the flux proportional to $T_1-T_2$ and $T_{eq}$ the plain mean. Fourth powers thus belong to the low-temperature regime, not to ballistic transport as such.

## The AlN film

Counting one mode per branch for each primitive cell (two AlN units, density about 3.3 g/cm³) gives cutoff temperatures of roughly 900 K and 500 K. At 10 K the low-temperature condition is amply met. The flux constant is $\sigma=0.01626$ W/(cm² K⁴), and

$$q=0.01626\times(10^4-4^4)=162.6-4.2\approx158\ \mathrm{W/cm^2},$$

or 1.58 µW/µm². The interior temperature is

$$T_{eq}=\left(\frac{10000+256}{2}\right)^{1/4}\mathrm K=8.46\ \mathrm K,$$

well above the plain mean of 7 K. The temperature drops by 1.54 K at the hot wall, stays flat, and drops by 4.46 K at the cold wall. In $T^4$ the two steps are equal; the cold one is larger in kelvin because $T^4$ rises more slowly there.

Forcing Fourier's law on the film gives an apparent conductivity $qL/(T_1-T_2)=0.13$ W/(m K). With the wall temperatures fixed, and as long as phonons still cross freely, this number doubles when $L$ doubles, so it is not a property of AlN.

Two numerical tests support the results. An explicit sum over the modes of a finite box gives 0.9962 of the formula's one-way flux, and 0.9991 when the mode spacing is halved. A random free-flight simulation with three million phonons from each wall gives 8.45, 8.47, 8.43 and 8.47 K in four equal layers.

## Comparison of estimate and solution

Scaling found the powers of $T$, $v$ and $L$ correctly, but its flux of $2\times10^3$ W/cm² is about 12 times too large. The missing factor is

$$\frac{\pi^2}{120}=\frac{1}{8\pi^2}\cdot\frac{\pi^4}{15}=\frac1{79}\times6.5=\frac1{12.2}.$$

The first part comes from mode counting and directions: a mode occupies $(2\pi)^3$ in wave-vector space, not 1, and the hemisphere contributes only $\pi$. The second partly compensates, because the spectrum extends to several $k_BT$. The interior estimate of 8.4 K needed no such factor, since it compares two energy densities of the same form. It misses only the cold wall's small share.

## How far a real film departs from the model

The following sizes rest on rough inputs, and each effect is taken alone.

**Contacts.** Real contacts reflect. Suppose each absorbs a fraction $\alpha$ and, as balance at equal temperatures requires, emits $\alpha$ times the black flux. With $e_i=\sigma T_i^4$, the forward and backward streams obey

$$J^+=\alpha e_1+(1-\alpha)J^-,\qquad J^-=\alpha e_2+(1-\alpha)J^+ .$$

Subtracting gives $J^+-J^-=\alpha(e_1-e_2)/(2-\alpha)$; adding gives $J^++J^-=e_1+e_2$. The diffuse mismatch model assumes that a phonon at the interface forgets its origin and leaves to either side in proportion to that side's $\sum1/v^2$. For a metal with speeds of 6000 and 3000 m/s this yields $\alpha=0.80$. The flux falls to 0.66 of the black-wall value, about 105 W/cm², while $T_{eq}$ is unchanged because the contacts are alike. For a single-crystal film and the contact values chosen here, this is the largest correction.

In a metal contact the heat must also pass between electrons and phonons. Suppose 10 K and 4 K are electron temperatures, and take the heat exchanged per area as $g\,d\,|T_e^5-T_{ph}^5|$, with coupling $g=10^9$ W/(m³ K⁵) and metal thickness $d=1$ µm. In the steady state this equals $q$ in each contact, while $q$ itself follows from the black-wall formula with the phonon temperatures. Solving these conditions together gives phonons at 9.97 K and 4.80 K, and the flux drops by 4 %. The drop grows quickly as the metal gets thinner or the coupling weaker, because less exchange is available: the same equations give 27 % for $d=100$ nm, and 53 % if in addition $g=3\times10^8$ W/(m³ K⁵). For thin-film contacts this effect can therefore match or exceed the reflection loss. Giving each contact's phonons a single temperature is itself crude. Letting the electrons absorb phonons at a rate proportional to frequency, with the metal's sound speeds and the original $g$, gives 1.5 % at 1 µm and about 50 % at 100 nm.

**Film.** Rough elastic constants of AlN ($C_{11},C_{33},C_{44},C_{66}=400,390,120,130$ GPa and $C_{13}$ near 100 GPa) give a flux along the hexagonal axis 5 % below that of the round isotropic speeds. For constants of this kind only the in-plane speeds count: $\sum_j1/v_j^2$ is replaced by $\rho\,(1/C_{11}+1/C_{44}+1/C_{66})$, with $\rho$ the density, and $C_{13}$ and $C_{33}$ drop out. The shift thus measures how well the round speeds match the chosen constants, and its size and sign depend on them: $C_{11},C_{44},C_{66}=411,125,131$ GPa gives 8 % below, and $345,118,110$ GPa gives 5 % above. A sine-shaped transverse branch raises its own emission at 10 K by 0.6 %. Vacancies ($3\times10^{18}$ cm⁻³), dislocations ($10^{10}$ cm⁻²) and phonon–phonon collisions together give a mean free path of some tens of micrometres, which lowers the flux by about 1 %. At 4 K the longitudinal wavelength at the energy-weighted mean frequency, $3.8\,k_BT/\hbar$, is about 34 nm, or 7 % of the thickness, so treating phonons as particles is reasonable but not perfect.

A sputtered film can be polycrystalline, and its grain boundaries can break the assumption of free flight. Adding the ballistic and diffusive resistances for a mean free path $\Lambda$ multiplies the flux by roughly $1/(1+3L/4\Lambda)$, which is 0.57 for $\Lambda=L$; the full transport problem with isotropic scattering gives 0.55. Both treat the boundaries as scatterers spread evenly through the film.

**Use.** If the cryocooler removes 1 W at 4 K, its power alone limits a flux of 158 W/cm² to about 0.6 mm², a small hot spot and not a whole chip. The cold contact must also pass this heat on while staying at 4 K. Through a second ballistic dielectric layer with the same $\sigma$ it could not: to send 158 W/cm² to a 4 K stage, the contact itself would have to be at 10 K. The example therefore assumes a cold contact with a good metallic path to the stage. A hot contact of 10 µm × 10 µm would pass 0.16 mW in the black-wall model, if the cold contact is wide enough to catch the oblique phonons as well. With a cold contact of the same size, about 9 % of the phonons would miss it.

**Near room temperature.** For the same acoustic branches at 300 K, the full Debye emission is only 0.17 of the $T^4$ law. With walls at 300 K and 100 K, the energy density corresponds to 220 K, between the plain mean of 200 K and the fourth-power value of 253 K. These figures show the effect of the cutoff alone; they omit optical phonons and the stronger scattering in warm AlN. The remaining values are in the numerical output.

## Computed results

```
Hot wall T1 = 10.0 K
Cold wall T2 = 4.0 K
Film thickness = 500 nm
Longitudinal speed (rough) = 11000 m/s
Transverse speed (rough) = 6000 m/s
Mass density (rough) = 3.26 g/cm3
Cutoff temperature, longitudinal = 944 K
Cutoff temperature, transverse = 515 K
Sum of 1/v^2 = 6.3820e-08 s2/m2
Flux constant sigma = 0.01626 W/(cm2 K4)
One-way flux from hot wall = 162.62 W/cm2
One-way flux from cold wall = 4.16 W/cm2
Net flux q = 158.5 W/cm2
Net flux q, converted = 1.585 uW/um2
Interior temperature Teq = 8.462 K
Plain mean of wall temperatures = 7.0 K
Jump at hot wall = 1.538 K
Jump at cold wall = 4.462 K
Apparent conductivity qL/(T1-T2) = 0.1320 W/(m K)
Mode sum / formula, spacing 0.30 = 0.99622
Mode sum / formula, spacing 0.15 = 0.99905
Simulated Teq in four layers = 8.45, 8.47, 8.43, 8.47 K
Full Debye flux / T^4 law at 300 K = 0.168
Walls 300 and 100 K: full Debye Teq = 219.6 K
Walls 300 and 100 K: quartic mean = 253.0 K
Neglected effects, rough sizes:
Metal contact speeds = 6000, 3000 m/s
Contact absorptivity = 0.797
Flux ratio, reflecting contacts = 0.662
Flux with reflecting contacts = 105 W/cm2
Electron-phonon coupling = 1e+09 W/(m3 K5)
Contact metal thickness = 1000 nm
Phonons of hot contact = 9.97 K
Phonons of cold contact = 4.80 K
Flux ratio, electron-phonon lag = 0.959
Flux ratio, elastic anisotropy = 0.946
Flux ratio, transverse dispersion = 1.0060
Al vacancies = 3e+18 cm-3
Dislocations = 1e+10 cm-2
Path, vacancies alone = 1978 um
Path, dislocations alone = 124 um
Path, phonon-phonon alone = 111 um
Combined mean free path = 57 um
Thickness / mean free path = 0.0088
Flux ratio, scattering = 0.9915
Longitudinal wavelength at T2 = 34.4 nm
Wavelength / thickness = 0.069
```
